# Two derivations of $U(4l+2)$ and $Sp(4l+2)$ from a shell's double tensors, part 2

Which algebras and groups do the double tensors of one shell, with orbital angular momentum $l$ and spin $s=\tfrac12$, generate? A spin-orbital $\xi=(m_s,m_l)$ has partner $-\xi=(-m_s,-m_l)$; there are $N=4l+2$. Phases are Condon–Shortley, $[x]=2x+1$, $[x,y]=[x][y]$, and the exchange rule is $\langle j_2m_2j_1m_1|jm\rangle=(-1)^{j_1+j_2-j}\langle j_1m_1j_2m_2|jm\rangle$.

For one angular momentum $j$ the unit tensors are the real matrices

$$\langle m|v^k_q|m'\rangle=(-1)^{j-m}[k]^{1/2}\begin{pmatrix}j&k&j\\-m&q&m'\end{pmatrix}.\tag{1}$$

$$\langle m|v^k_q|m'\rangle=\frac{[k]^{1/2}}{[j]^{1/2}}\,\langle jm'\,kq|jm\rangle .\tag{3}$$

$$\langle m|v^k_q|m'\rangle=(-1)^{j-m'}\langle jm\,j\,{-m'}|kq\rangle .\tag{4}$$

The double tensors $w^{(\kappa k)}_{\pi q}=v^\kappa_\pi\otimes v^k_q$ (spin, then orbit; $\kappa=0,1$, $k=0,\dots,2l$) are an orthonormal basis of the $N\times N$ matrices, with

$$w^{(\kappa k)\dagger}_{\pi q}=(-1)^{\pi+q}\,w^{(\kappa k)}_{-\pi,-q}.\tag{5}$$

With creation operators $a^\dagger_\xi$, define $\hat W(X)=\sum_{\xi\eta}X_{\xi\eta}\,a^\dagger_\xi a_\eta$ and $W^{(\kappa k)}_{\pi q}=\hat W\big(w^{(\kappa k)}_{\pi q}\big)$. This map is linear and faithful, and

$$[\hat W(X),\hat W(Y)]=\hat W([X,Y]),\qquad[\hat W(X),a^\dagger_\xi]=\sum_\alpha X_{\alpha\xi}a^\dagger_\alpha,\qquad\hat W(X)^\dagger=\hat W(X^\dagger).\tag{2}$$

$W^{(00)}=\hat n/\sqrt N$, with $\hat n$ the number operator. Tensors are odd or even with $\kappa+k$. Let $g^{(j)}_{mm'}=(-1)^{j-m}\delta_{m,-m'}$ and $g=g^{(s)}\otimes g^{(l)}$; then $g^T=-g$, $g^{-1}=-g$, $g^2=-1$.

The statement to be shown:

(a) The complex span of all $W^{(\kappa k)}_{\pi q}$ is closed under commutation and is a faithful copy of $gl(N,\mathbb C)$, the algebra of all complex $N\times N$ matrices.

(b) The complex span of the odd ones is closed and is a copy of $sp(N,\mathbb C)=\{X: X^Tg+gX=0\}$, of dimension $(2l+1)(4l+3)$.

(c) The exponentials $e^{i\hat W(H)}$, with $H$ Hermitian, form a copy of $U(N)$; those with $H$ Hermitian and odd form a copy of the compact group $Sp(N)=\{U:U^\dagger U=1,\ U^TgU=g\}$.

For the $s$ shell, $Sp(2)=SU(2)$ is the group of unitary maps that leave the ${}^1S$ pair unchanged. The first derivation, by recoupling, has proved (a) and the grading

$$[\text{odd},\text{odd}]\subset\text{odd},\qquad[\text{odd},\text{even}]\subset\text{even},\qquad[\text{even},\text{even}]\subset\text{odd}.\tag{8}$$

### Identifying the odd subalgebra by the pair it preserves

Equation (8) shows that the odd tensors close, but not what they close into. The identification comes from the two-electron creation operators

$$(a^\dagger a^\dagger)^{(\kappa k)}_{\pi q}=\sum_{\xi\eta}M^{(\kappa k)}_{\xi\eta}a^\dagger_\xi a^\dagger_\eta,\qquad M^{(\kappa k)}_{\xi\eta}=\langle sm_s\,s\mu_s|\kappa\pi\rangle\langle lm_l\,l\mu_l|kq\rangle,$$

with $\xi=(m_s,m_l)$, $\eta=(\mu_s,\mu_l)$. The exchange rule gives $M^T=(-1)^{2s-\kappa+2l-k}M=-(-1)^{\kappa+k}M$. For odd $\kappa+k$ the matrix $M$ is symmetric and its contraction with the antisymmetric $a^\dagger_\xi a^\dagger_\eta$ vanishes. This is the Pauli rule that two equivalent electrons have $L+S$ even. For even $\kappa+k$ the matrix is antisymmetric, and for two real antisymmetric matrices the overlap of the states $\sum M_{\xi\eta}a^\dagger_\xi a^\dagger_\eta|0\rangle$ is

$$\sum M_{\alpha\beta}M'_{\xi\eta}(\delta_{\alpha\xi}\delta_{\beta\eta}-\delta_{\alpha\eta}\delta_{\beta\xi})=2\,\mathrm{Tr}\,(M^TM').$$

By the orthogonality of the coupling coefficients these states are mutually orthogonal with squared norm 2, so the even pair operators are linearly independent.

Define the pair operator $A^\dagger=\tfrac12\sum g_{\xi\eta}a^\dagger_\xi a^\dagger_\eta$. Because $\langle jm\,j\,{-m}|00\rangle=(-1)^{j-m}[j]^{-1/2}$, it equals $\tfrac12\sqrt N\,(a^\dagger a^\dagger)^{(00)}$ and creates the ${}^1S$ pair. From (2),

$$[\hat W(X),A^\dagger]=\tfrac12\sum g_{\xi\eta}\big(X_{\alpha\xi}a^\dagger_\alpha a^\dagger_\eta+X_{\beta\eta}a^\dagger_\xi a^\dagger_\beta\big)=\tfrac12\sum_{\alpha\beta}(Xg+gX^T)_{\alpha\beta}\,a^\dagger_\alpha a^\dagger_\beta .\tag{9}$$

The two terms are equal as operators. Exchanging the names and the order of the creation operators replaces a matrix by minus its transpose, and $-(gX^T)^T=-Xg^T=Xg$. So $[\hat W(X),A^\dagger]=\sum(Xg)_{\alpha\beta}a^\dagger_\alpha a^\dagger_\beta$. For one angular momentum, (4) gives

$$(v^k_qg^{(j)})_{m\mu}=\langle m|v^k_q|{-\mu}\rangle\,g^{(j)}_{-\mu,\mu}=(-1)^{j+\mu}\langle jm\,j\mu|kq\rangle(-1)^{j+\mu}=\langle jm\,j\mu|kq\rangle,$$

since $j+\mu$ is an integer. Hence $w^{(\kappa k)}g=M^{(\kappa k)}$ and

$$[W^{(\kappa k)}_{\pi q},A^\dagger]=(a^\dagger a^\dagger)^{(\kappa k)}_{\pi q}.\tag{10}$$

For $\kappa=k=0$ both sides equal $2A^\dagger/\sqrt N$, which checks the sign. Now let $X=\sum c\,w$ be any matrix. By (10), $[\hat W(X),A^\dagger]$ is the sum of the even pair operators weighted with the even coefficients $c$, and it vanishes exactly when all even coefficients vanish. On the other hand $Xg+gX^T$ is antisymmetric, as its transpose is $-gX^T-Xg$, so by the overlap formula, which for complex matrices has $M^\dagger$ in place of $M^T$, the right side of (9) vanishes exactly when $Xg+gX^T=0$. Multiplying this condition by $g$ on the left and on the right and using $g^2=-1$ turns it into $gX+X^Tg=0$. The odd span therefore coincides with $sp(N,\mathbb C)$.

The dimension follows by counting. For $\kappa=0$ the odd ranks $k=2r-1$, $r=1,\dots,l$, contribute $\sum(4r-1)=2l(l+1)-l=l(2l+1)$. The even ranks make up the rest of $(2l+1)^2$, namely $(l+1)(2l+1)$, and for $\kappa=1$ each counts three times. The total is

$$l(2l+1)+3(l+1)(2l+1)=(2l+1)(4l+3)=\tfrac12N(N+1),$$

which completes (b). The even tensors number $N^2-\tfrac12N(N+1)=\tfrac12N(N-1)$, the number of two-electron states, as (10) requires.

## Second derivation: an involution

This road uses no coupling coefficients. It needs only the matrices $J_z,J_\pm$ of one angular momentum, with $J_\pm|m\rangle=\sqrt{j(j+1)-m(m\pm1)}\,|m\pm1\rangle$.

### The tensors as multiplets of matrices

Treat the $(2j+1)\times(2j+1)$ matrices as vectors with scalar product $(X,Y)=\mathrm{Tr}\,(X^\dagger Y)$, and let $\mathcal J_aX=[J_a,X]$. The Jacobi identity gives $[\mathcal J_a,\mathcal J_b]X=[[J_a,J_b],X]$, so the $\mathcal J_a$ obey the angular momentum commutation rules. They also have the right adjoints. Since $[J_-,X]^\dagger=X^\dagger J_+-J_+X^\dagger$, cyclic invariance of the trace gives

$$(\mathcal J_-X,Y)=\mathrm{Tr}\,(X^\dagger J_+Y-X^\dagger YJ_+)=(X,\mathcal J_+Y),$$

and in the same way $\mathcal J_z$ is Hermitian. The ordinary ladder theory therefore applies to matrices.

The matrix $J_+^k$ is nonzero for $k\le2j$, because $\langle j|J_+^k|j-k\rangle>0$. It commutes with $J_+$, and $[J_z,J_+]=J_+$ gives $\mathcal J_zJ_+^k=kJ_+^k$. It is the top member of a multiplet of rank $k$. Define

$$u^k_k=(-1)^kJ_+^k/\|J_+^k\|,\qquad u^k_{q-1}=\frac{[J_-,u^k_q]}{\sqrt{k(k+1)-q(q-1)}} .\tag{11}$$

Ladder theory makes the $2k+1$ members of a multiplet orthonormal. Members of different multiplets are eigenvectors of the Hermitian operator $\mathcal J^2$ with different eigenvalues $k(k+1)$ and are orthogonal. The count $\sum_{k=0}^{2j}(2k+1)=(2j+1)^2$ exhausts the space, so the $u^k_q$ are an orthonormal basis and each rank occurs once.

Because each rank occurs once, any unit-normalised tensor operator of rank $k$ on these states equals $u^k_q$ up to a phase common to all $q$; for real matrices the phase is a sign. Closure, the grading and the identification of the odd span do not depend on that sign, but equation (12) and the signs of the structure constants do. It is $+1$ for the tensors (1). By (3) the element $\langle j|v^k_k|j-k\rangle$ has the sign of $c_q=\langle j\,(j-q)\,kq|jj\rangle$ at $q=k$. The coupled state with $M=J=j$ is annihilated by the total raising operator, and the coefficient of each product state in that condition has the form $\alpha c_{q+1}+\beta c_q=0$ with positive ladder factors $\alpha,\beta$. The signs alternate, the Condon–Shortley convention makes $c_0>0$, and so $c_k$ has the sign $(-1)^k$, as in (11). From here on $u=v$.

The same construction fixes rank one. With spherical components $J_{\pm1}=\mp J_\pm/\sqrt2$, $J_0=J_z$, and $\|J_+\|^2=\sum_m[j(j+1)-m^2-m]=\tfrac23j(j+1)(2j+1)$ (the sum of $m$ vanishes and that of $m^2$ is a third of $\mathrm{Tr}\,J^2$), one finds

$$v^1_q=\sqrt{\frac{3}{j(j+1)(2j+1)}}\;J_q .\tag{12}$$

### Closure

Tensor products of orthonormal bases form an orthonormal basis, so the $N^2$ matrices $w$ span all $N\times N$ matrices. The commutator of two matrices is a matrix and can be expanded in the basis:

$$[W_1,W_2]=\sum_3\mathrm{Tr}\big(w_3^\dagger[w_1,w_2]\big)\,W_3 .\tag{13}$$

With (2) this proves (a). Closure is seen to be a consequence of completeness alone.

### The involution

Define $\theta X=g^{-1}X^Tg$, for one $j$ or for the shell. It is linear and reverses products:

$$\theta(XY)=g^{-1}Y^TX^Tg=(g^{-1}Y^Tg)(g^{-1}X^Tg)=\theta(Y)\,\theta(X).$$

Its action on the angular momentum follows from $g^{(j)}|m\rangle=(-1)^{j+m}|{-m}\rangle$. First, $J_zg|m\rangle=-m\,g|m\rangle=-gJ_z|m\rangle$, and $J_z^T=J_z$. Next, $J_+^T=J_-$, and

$$J_-g|m\rangle=(-1)^{j+m}\sqrt{j(j+1)-m(m+1)}\;|{-m-1}\rangle,$$
$$gJ_+|m\rangle=\sqrt{j(j+1)-m(m+1)}\,(-1)^{j+m+1}|{-m-1}\rangle ,$$

so that $J_+^Tg=-gJ_+$. The same two lines with the signs of the steps reversed give $J_-^Tg=-gJ_-$. Hence $\theta J_a=-J_a$ for all three components. Two consequences follow. Since $\theta$ reverses products and $J_+$ commutes with itself, $\theta(J_+^k)=(-1)^kJ_+^k$. And

$$\theta[J_-,X]=[\theta X,\theta J_-]=-[\theta X,J_-]=[J_-,\theta X],$$

so the lowering in (11) hands the eigenvalue of $\theta$ on from each member to the next. Therefore $\theta v^k_q=(-1)^kv^k_q$, and, since $g$ and the transpose both factorise over spin and orbit,

$$\theta\,w^{(\kappa k)}_{\pi q}=(-1)^{\kappa+k}\,w^{(\kappa k)}_{\pi q},\qquad\text{that is}\qquad w^Tg=(-1)^{\kappa+k}gw .\tag{14}$$

As the $w$ are a basis, $\theta^2=1$, and the odd and even spans are the eigenspaces of $\theta$ for $-1$ and $+1$. The condition $\theta X=-X$ is $X^Tg+gX=0$, so the odd span is $sp(N,\mathbb C)$ by the definition of that algebra. If $\theta X=\epsilon_1X$ and $\theta Y=\epsilon_2Y$, then

$$\theta[X,Y]=[\theta Y,\theta X]=-\epsilon_1\epsilon_2[X,Y],$$

which is the grading (8): two odd or two even matrices give $-1$, one of each gives $+1$. The dimension is obtained without summing over ranks. Because $g^T=-g$, $(gX)^T=-X^Tg$, so $X^Tg+gX=0$ says that $gX$ is symmetric. The map $X\to gX$ is invertible and symmetric matrices have $\tfrac12N(N+1)$ free entries. This proves (b). The grading and closure hold for a symmetric $g$ as well; within this proof it is the dimension, and the name of the algebra, that depend on $g$ being antisymmetric.

### Meaning of the involution

Let $K$ be the antilinear map $Kx=g\bar x$ on one-electron vectors, the bar denoting complex conjugation. It is antiunitary, $\langle Kx,Ky\rangle=\overline{\langle x,y\rangle}$, because $g$ is real and orthogonal, and $K^2=g^2=-1$. For any matrix, $KXK^{-1}=g\bar Xg^{-1}$. For Hermitian $H$, $\bar H=H^T$, and $gH^Tg^{-1}=g^{-1}H^Tg$ because $g^{-1}=-g$. So

$$KHK^{-1}=\theta H\qquad(H=H^\dagger).\tag{15}$$

An antiunitary map that reverses $\mathbf l$ and $\mathbf s$ and squares to $-1$ is time reversal for one electron; $K$ is that operation up to an overall phase, which drops out of $KHK^{-1}$. The generators of $Sp(4l+2)$ are thus the Hermitian one-electron operators in the shell that change sign under time reversal. The Zeeman operator is of this kind. An electric crystal field ($\kappa=0$, $k$ even) and spin–orbit coupling ($\kappa=k=1$) are even. For a non-Hermitian component, $\theta$ is time reversal combined with the adjoint, $\theta X=KX^\dagger K^{-1}$. Time reversal alone also reverses the projections: by (5) and (14), $Kw^{(\kappa k)}_{\pi q}K^{-1}=(-1)^{\kappa+k+\pi+q}\,w^{(\kappa k)}_{-\pi,-q}$.

## From the algebras to the groups

Part (c) is common to both roads. By (5), $H=\sum c^{(\kappa k)}_{\pi q}w^{(\kappa k)}_{\pi q}$ is Hermitian when $c_{-\pi,-q}=(-1)^{\pi+q}\bar c_{\pi q}$. Each pair of opposite components then carries one complex number and each $c_{00}$ is real, so there are as many real parameters as components: $N^2$ in all, $\tfrac12N(N+1)$ in the odd part. (On the second road the same count follows from (15): $\theta H$ is Hermitian with $H$, so a Hermitian matrix splits into Hermitian odd and even parts $\tfrac12(H\mp\theta H)$.) The matrices $iH$ close under commutation with real coefficients, since the commutator of two anti-Hermitian matrices is anti-Hermitian; they are the real algebra $u(N)$.

Let $f_\xi(t)=e^{it\hat W(H)}a^\dagger_\xi e^{-it\hat W(H)}$. By (2), $\dot f_\xi=i\sum_\alpha f_\alpha H_{\alpha\xi}$, with $f_\xi(0)=a^\dagger_\xi$. This linear equation has the unique solution $f_\xi=\sum_\alpha a^\dagger_\alpha(e^{itH})_{\alpha\xi}$, so

$$e^{i\hat W(H)}a^\dagger_\xi e^{-i\hat W(H)}=\sum_\alpha U_{\alpha\xi}a^\dagger_\alpha,\qquad U=e^{iH}.\tag{16}$$

Also $\hat W(H)|0\rangle=0$, so the vacuum is fixed. Every state is a sum of products of $a^\dagger$ on the vacuum, hence $e^{i\hat W(H)}$ depends on $U$ alone; call it $\Gamma(U)$. It replaces each spin-orbital in a determinant by its image under $U$, and applying (16) twice gives $\Gamma(U_1)\Gamma(U_2)=\Gamma(U_1U_2)$. On one-electron states $\Gamma(U)$ is $U$, so the correspondence is one to one. A unitary matrix has an orthonormal basis of eigenvectors with eigenvalues $e^{i\varphi_r}$, and $H=\sum\varphi_rP_r$, with $P_r$ the projectors, is Hermitian with $e^{iH}=U$. Every element of $U(N)$ is reached by a single exponential. On a sector of fixed $n\ne1$ the copy is not faithful: $U=e^{i\varphi}1$ acts as $e^{in\varphi}$, which for $n\ge2$ is the identity at $\varphi=2\pi/n$ although $U\ne1$, and the empty and full shells are single states.

For the symplectic group, let $X=iH$ be odd. Then

$$\frac{d}{dt}\big(e^{tX^T}ge^{tX}\big)=e^{tX^T}(X^Tg+gX)e^{tX}=0,$$

so $U=e^X$ obeys $U^TgU=g$. For the converse let $U$ be unitary with $U^TgU=g$. Unitarity gives $U^T=\bar U^{-1}$, so $gU=\bar Ug$, and conjugating, $g\bar U=Ug$. Then $KUx=g\bar U\bar x=Ug\bar x=UKx$. If $Ux=\lambda x$, antilinearity gives $UKx=\bar\lambda Kx$, so $K$ maps the eigenspace of $e^{i\varphi}$ onto that of $e^{-i\varphi}$. For $\lambda\ne-1$ choose $\varphi$ in the open interval $(-\pi,\pi)$; the phases of $x$ and $Kx$ are then opposite, including the case $\varphi=0$. The eigenspace of $\lambda=-1$ is mapped to itself and needs a choice. For a unit vector $x$ in it, $\langle x,Kx\rangle=\bar x^Tg\bar x=0$ by antisymmetry, so $x$ and $Kx$ are orthonormal. Assign $\varphi=\pi$ to $x$ and $\varphi=-\pi$ to $Kx$; since $K(Kx)=-x$, the rule of opposite phases holds both ways. If $y$ in the eigenspace is orthogonal to both, so is $Ky$: $\langle Kx,Ky\rangle=\overline{\langle x,y\rangle}=0$ and $\langle x,Ky\rangle=-\langle K(Kx),Ky\rangle=-\overline{\langle Kx,y\rangle}=0$. The choice can therefore be repeated until the eigenspace is used up. For the resulting $H$ and each basis eigenvector, $KHx=\varphi Kx=-HKx$. Both sides are antilinear in $x$, so $KHK^{-1}=-H$, and by (15) $\theta H=-H$, which means $H^Tg+gH=0$: the matrix $H$ is odd. This proves (c). The element $U=-1$ illustrates the special case: it is $e^{2\pi is_z}$, and $s_z$ is odd.

By (16), $\Gamma(U)A^\dagger\Gamma(U)^{-1}=\tfrac12\sum(UgU^T)_{\alpha\beta}a^\dagger_\alpha a^\dagger_\beta$. Inverting $UgU^T=g$ gives $(U^T)^{-1}g^{-1}U^{-1}=g^{-1}$, which with $g^{-1}=-g$ is $g=U^TgU$. So $Sp(N)$ is exactly the group of unitary orbital transformations that leave the ${}^1S$ pair operator unchanged, as in the $s$ shell.

Both derivations have established (a) and (b), and the exponentials have given (c), with $Sp(N)$ as the group of unitary orbital transformations that preserve the ${}^1S$ pair operator. What remains is to compare the assumptions of the two derivations, to connect the odd tensors with seniority, and to work through the $3d^5$ example and its numerical check.
